# Ionizing presheath in speed space: regular integration and the ionization eigenvalue: a numerical check

```python
"""
Planar ionizing presheath with the ion speed as independent variable.

Result under test: for a cold ion fluid with a single speed at each position (the spread
of speeds of ions born at different places is dropped, which mainly raises the edge
density), Boltzmann electrons and quasi-neutrality,
    dX/dw = (1 - w^2) / (alpha (1 + w^2) + kappa w^2),   0 <= w <= 1,
is regular at the sonic point w = 1, and X(1) = 1 fixes the eigenvalue alpha.
Symbols: w = ion speed / c, c = sqrt(T/M); X = x / L (L: midplane to sheath edge);
N = density / central density; alpha = (ionization frequency) L / c;
kappa = (ion-neutral momentum-loss frequency) L / c, a function of w if wanted;
eps = central Debye length / L; psi = -e (potential) / T.
Gaussian (cgs) units are used for dimensional quantities.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import jn_zeros


def gauss_rule(count):
    t, weight = np.polynomial.legendre.leggauss(count)
    return 0.5 * (t + 1), 0.5 * weight


def edge_position(alpha, friction, rule):
    w, weight = rule
    return weight @ ((1 - w**2) / (alpha * (1 + w**2) + friction(w) * w**2))


def ionization_eigenvalue(friction, rule):
    """Halve from the collisionless value, then Newton from the left."""
    w, weight = rule
    alpha = np.pi / 2 - 1
    while edge_position(alpha, friction, rule) < 1:
        alpha /= 2
    iterates = [alpha]
    for _ in range(60):
        denom = alpha * (1 + w**2) + friction(w) * w**2
        value = weight @ ((1 - w**2) / denom) - 1
        slope = -(weight @ ((1 - w**4) / denom**2))
        new = alpha - value / slope
        iterates.append(new)
        done = abs(new - alpha) < 1e-13 * new
        alpha = new
        if done:
            break
    else:
        raise RuntimeError("Newton iteration did not settle")
    return alpha, iterates


def profile(speeds, alpha, friction, rule):
    """Position and density at the given speeds, by the rule scaled to [0, w]."""
    speeds = np.atleast_1d(np.asarray(speeds, float))
    w = speeds[:, None] * rule[0][None, :]
    k = friction(w)
    denom = alpha * (1 + w**2) + k * w**2
    position = speeds * (((1 - w**2) / denom) @ rule[1])
    log_density = -speeds * (((2 * alpha + k) * w / denom) @ rule[1])
    return position, np.exp(log_density)


def march_in_position(x_end, alpha, friction):
    """Original continuity and momentum equations, solved for the gradients."""
    def gradients(x, y):
        w, dens = y
        matrix = np.array([[dens, w], [w, 1 / dens]])
        source = np.array([alpha * dens, -(alpha + friction(w)) * w])
        return np.linalg.solve(matrix, source)
    return solve_ivp(gradients, (0, x_end), [0.0, 1.0], method="DOP853",
                     rtol=1e-11, atol=1e-13)


def poisson_model(eps, alpha, kappa, electron_flux_factor):
    """Full model with space charge: returns sonic position and floating wall."""
    def centre(w1):
        return eps**2 * (2 * w1**2 + kappa * w1) - (alpha / w1 - 1)
    w1 = brentq(centre, alpha / 2, alpha, xtol=1e-17, rtol=1e-15)
    field1 = 2 * w1**2 + kappa * w1
    x0 = 1e-5

    def rhs(x, y):
        w, flux, psi, field = y
        ne = np.exp(-psi)
        return [field / w - kappa - alpha * ne * w / flux, alpha * ne,
                field, (flux / w - ne) / eps**2]

    def jac(x, y):
        w, flux, psi, field = y
        ne = np.exp(-psi)
        return np.array([
            [-field / w**2 - alpha * ne / flux, alpha * ne * w / flux**2,
             alpha * ne * w / flux, 1 / w],
            [0, 0, -alpha * ne, 0],
            [0, 0, 0, 1],
            [-flux / w**2 / eps**2, 1 / (w * eps**2), ne / eps**2, 0]])

    def sonic(x, y):
        return y[0] - 1

    def wall(x, y):
        return electron_flux_factor * np.exp(-y[2]) - y[1]
    wall.terminal = True
    start = [w1 * x0, alpha * x0, field1 * x0**2 / 2, field1 * x0]
    sol = solve_ivp(rhs, (x0, 2.0), start, method="Radau", jac=jac,
                    rtol=1e-7, atol=1e-10, events=(sonic, wall))
    assert sol.success and len(sol.t_events[0]) and len(sol.t_events[1])
    return sol.t_events[0][0], sol.t_events[1][0]


# ---------------- example: round parameters, cgs units ----------------
ion_mass_u, Te_eV, pressure_mTorr, gas_K = 40.0, 3.0, 20.0, 400.0
half_width, centre_density, rate_coeff = 3.0, 1e11, 1e-9
erg_per_eV = sc.e * 1e7
e_esu = sc.e * sc.c * 10
M = ion_mass_u * sc.atomic_mass * 1e3
m_e = sc.m_e * 1e3
T = Te_eV * erg_per_eV
c_s = np.sqrt(T / M)
gas_density = pressure_mTorr * 1e-3 * sc.torr * 10 / (sc.k * 1e7 * gas_K)
nu = gas_density * rate_coeff
kappa = nu * half_width / c_s
debye = np.sqrt(T / (4 * np.pi * centre_density * e_esu**2))
eps = debye / half_width


def constant_friction(w):
    return kappa + 0 * w


node_count = 40
rule, fine_rule = gauss_rule(node_count), gauss_rule(160)
alpha, iterates = ionization_eigenvalue(constant_friction, rule)
assert np.all(np.diff(iterates) > -1e-12)          # Newton climbs to the root
nu_iz = alpha * c_s / half_width

# speed-proportional frequency (constant cross section, no thermal motion): friction
# vanishes for ions at rest; for the cross section below, thermal motion at 400 K would instead
# lower alpha, to about 0.234, but a smaller cross section can raise alpha even with that motion
cross_section = 1e-14
kappa_cx = gas_density * cross_section * half_width


def exchange_friction(w):
    return kappa_cx * w


alpha_cx, _ = ionization_eigenvalue(exchange_friction, fine_rule)

# march the original equations in position, and check the conservation integrals
march_evals = None
for friction, a in ((constant_friction, alpha), (exchange_friction, alpha_cx)):
    x_near, n_near = profile(0.99, a, friction, fine_rule)
    sol = march_in_position(x_near[0], a, friction)
    assert sol.success
    assert abs(sol.y[0, -1] - 0.99) < 1e-6
    assert abs(sol.y[1, -1] - n_near[0]) < 1e-6
    if march_evals is None:
        march_evals = sol.nfev
    w, weight = fine_rule
    dens = profile(w, a, friction, fine_rule)[1]
    dx = weight * (1 - w**2) / (a * (1 + w**2) + friction(w) * w**2)
    edge_dens = profile(1.0, a, friction, fine_rule)[1][0]
    assert abs(a * (dens @ dx) - edge_dens) < 1e-10
    assert abs(2 * edge_dens + (friction(w) * dens * w) @ dx - 1) < 1e-10

# closed forms against quadrature
b = alpha + kappa


def closed_position(w):
    return -w / b + (alpha + b) / (b * np.sqrt(alpha * b)) * np.arctan(w * np.sqrt(b / alpha))


speeds = np.array([0.1, 0.25, 0.5, 0.75, 0.9, 1.0])
positions, densities = profile(speeds, alpha, constant_friction, rule)
assert np.allclose(positions, closed_position(speeds), rtol=0, atol=1e-12)
assert np.allclose(densities, (1 + b * speeds**2 / alpha)**(-(alpha + b) / (2 * b)),
                   rtol=0, atol=1e-12)

# square-root approach of the speed to the sonic value
x_close = profile(0.999, alpha, constant_friction, rule)[0][0]
root_law = (1 - x_close) * (2 * alpha + kappa) / 0.001**2
assert abs(root_law - 1) < 0.01

# geometric convergence set by the complex pole nearest to the interval
pole = -1 + 2j * np.sqrt(alpha / b)
branch = np.sqrt(pole**2 - 1)
rho = max(abs(pole + branch), abs(pole - branch))
errors = {n: abs(edge_position(alpha, constant_friction, gauss_rule(n)) - closed_position(1.0))
          for n in range(4, 19)}
early = max(errors[n] * rho**(2 * n) for n in range(4, 10))
late = max(errors[n] * rho**(2 * n) for n in range(13, 19))
assert abs(np.log(late / early)) / (9 * 2 * np.log(rho)) < 0.1

# collisionless and collisional limits
alpha_free, _ = ionization_eigenvalue(lambda w: 0 * w, rule)
dens_free = profile(1.0, alpha_free, lambda w: 0 * w, rule)[1][0]
assert abs(alpha_free - (np.pi / 2 - 1)) < 1e-12 and abs(dens_free - 0.5) < 1e-12


def extrapolated_diffusion(k, length_in_c_over_nu):
    return np.pi**2 * k / (4 * (k + length_in_c_over_nu)**2)


k_big = 100.0
alpha_big, _ = ionization_eigenvalue(lambda w: k_big + 0 * w, fine_rule)
excess = alpha_big / extrapolated_diffusion(k_big, 2) - 1
assert abs(excess * 4 * (k_big + 2)**2 / np.pi**2 - 1) < 0.05
excess_bohm = alpha_big / extrapolated_diffusion(k_big, 1) - 1
assert abs(excess_bohm) > 20 * abs(excess)

# space charge restored: the sonic point tends to the quasi-neutral edge
flux_factor = np.sqrt(M / (2 * np.pi * m_e))
eps_values = [eps, eps / 4, eps / 16]
full = [poisson_model(value, alpha, kappa, flux_factor) for value in eps_values]
shifts = [item[0] - 1 for item in full]
assert shifts[0] > shifts[1] > shifts[2] > 0
exponent = np.log(shifts[1] / shifts[2]) / np.log(4)
assert abs(exponent - 0.8) < 0.08

# other neglected effects for the example's own numbers
Ti_eV, radius, electron_rate = 0.1, 20.0, 1e-7
c_warm = c_s * np.sqrt(1 + Ti_eV / Te_eV)
alpha_warm, _ = ionization_eigenvalue(lambda w: nu * half_width / c_warm + 0 * w, rule)
warm_change = alpha_warm * c_warm / (alpha * c_s) - 1
extra = 2 * c_s / nu
radial_ratio = (jn_zeros(0, 1)[0] / (radius + extra))**2 / (np.pi / 2 / (half_width + extra))**2
electron_friction = m_e * electron_rate / (M * rate_coeff)

edge_density = densities[-1] * centre_density
print(f"ion mass {ion_mass_u:.0f} u, electron temperature {Te_eV:.1f} eV")
print(f"pressure {pressure_mTorr:.0f} mTorr, gas temperature {gas_K:.0f} K")
print(f"half-width L {half_width:.1f} cm, central density {centre_density:.1e} cm^-3")
print(f"ion momentum-loss rate coefficient {rate_coeff:.1e} cm^3/s")
print(f"gas density {gas_density:.4e} cm^-3")
print(f"sonic speed c {c_s:.4e} cm/s")
print(f"collision frequency nu {nu:.4e} s^-1")
print(f"kappa = nu L/c {kappa:.5f}")
print(f"quadrature nodes {node_count}, convergence base rho {rho:.4f}")
for n in (4, 8, 12, 16):
    print(f"error of X(1) with {n} nodes {errors[n]:.2e}")
for i, value in enumerate(iterates):
    print(f"Newton iterate {i}: alpha {value:.12f}")
print(f"evaluations when marching in x to w=0.99: {march_evals}")
print(f"ionization frequency {nu_iz:.4e} s^-1")
print(f"required ionization rate coefficient {nu_iz / gas_density:.4e} cm^3/s")
print("w, x (cm), n/n0, potential (V):")
for w_i, x_i, n_i in zip(speeds, positions, densities):
    print(f"  {w_i:.2f}  {x_i * half_width:.4f}  {n_i:.4f}  {Te_eV * np.log(n_i):.3f}")
print(f"edge density {edge_density:.4e} cm^-3")
print(f"ion current density {sc.e * edge_density * c_s * 1e3:.4f} mA/cm^2")
print(f"square-root law ratio at w=0.999: {root_law:.5f}")
print(f"collisionless alpha {alpha_free:.6f}, edge n/n0 {dens_free:.4f}")
print(f"alpha, diffusion with n=0 at edge {extrapolated_diffusion(kappa, 0):.5f}")
print(f"alpha, diffusion, extrapolation c/nu {extrapolated_diffusion(kappa, 1):.5f}")
print(f"alpha, diffusion, extrapolation 2c/nu {extrapolated_diffusion(kappa, 2):.5f}")
print(f"kappa=100: alpha {alpha_big:.7f}, excess over 2c/nu form {excess:.2e}")
print(f"kappa=100: excess over c/nu form {excess_bohm:.2e}")
print(f"central Debye length {debye * 1e4:.2f} um, divided by L {eps:.3e}")
for value, shift in zip(eps_values, shifts):
    print(f"Debye/L {value:.3e}: outward sonic shift {100 * shift:.4f} % of L")
print(f"exponent of the shift from the two smallest {exponent:.3f}")
print(f"floating wall lies {(full[0][1] - 1) * half_width * 10:.3f} mm beyond L")
print(f"charge exchange without thermal motion, {cross_section:.0e} cm^2: alpha {alpha_cx:.5f}, "
      f"change {100 * (alpha_cx / alpha - 1):.1f} %")
print(f"radial loss, radius {radius:.0f} cm: about {100 * radial_ratio:.1f} % of axial loss")
print(f"ion temperature {Ti_eV:.1f} eV: ionization frequency change {100 * warm_change:.2f} %")
print(f"electron friction, rate {electron_rate:.0e} cm^3/s: "
      f"{100 * electron_friction:.3f} % of ion friction")
print("every check passed")
```

Printed output:

```
ion mass 40 u, electron temperature 3.0 eV
pressure 20 mTorr, gas temperature 400 K
half-width L 3.0 cm, central density 1.0e+11 cm^-3
ion momentum-loss rate coefficient 1.0e-09 cm^3/s
gas density 4.8282e+14 cm^-3
sonic speed c 2.6901e+05 cm/s
collision frequency nu 4.8282e+05 s^-1
kappa = nu L/c 5.38455
quadrature nodes 40, convergence base rho 1.9644
error of X(1) with 4 nodes 7.17e-03
error of X(1) with 8 nodes 5.19e-05
error of X(1) with 12 nodes 1.98e-09
error of X(1) with 16 nodes 1.07e-09
Newton iterate 0: alpha 0.142699081699
Newton iterate 1: alpha 0.215601570463
Newton iterate 2: alpha 0.253004183720
Newton iterate 3: alpha 0.258550822984
Newton iterate 4: alpha 0.258645649308
Newton iterate 5: alpha 0.258645676042
Newton iterate 6: alpha 0.258645676042
evaluations when marching in x to w=0.99: 1346
ionization frequency 2.3192e+04 s^-1
required ionization rate coefficient 4.8035e-11 cm^3/s
w, x (cm), n/n0, potential (V):
  0.10  1.0817  0.9019  -0.310
  0.25  2.1073  0.6377  -1.349
  0.50  2.7629  0.3771  -2.925
  0.75  2.9585  0.2587  -4.056
  0.90  2.9944  0.2164  -4.592
  1.00  3.0000  0.1949  -4.906
edge density 1.9486e+10 cm^-3
ion current density 0.8399 mA/cm^2
square-root law ratio at w=0.999: 1.00094
collisionless alpha 0.570796, edge n/n0 0.5000
alpha, diffusion with n=0 at edge 0.45824
alpha, diffusion, extrapolation c/nu 0.32593
alpha, diffusion, extrapolation 2c/nu 0.24364
kappa=100: alpha 0.0237217, excess over 2c/nu form 2.43e-04
kappa=100: excess over c/nu form -1.93e-02
central Debye length 40.72 um, divided by L 1.357e-03
Debye/L 1.357e-03: outward sonic shift 0.5720 % of L
Debye/L 3.393e-04: outward sonic shift 0.1767 % of L
Debye/L 8.483e-05: outward sonic shift 0.0561 % of L
exponent of the shift from the two smallest 0.827
floating wall lies 0.870 mm beyond L
charge exchange without thermal motion, 1e-14 cm^2: alpha 0.28540, change 10.3 %
radial loss, radius 20 cm: about 8.9 % of axial loss
ion temperature 0.1 eV: ionization frequency change 2.58 %
electron friction, rate 1e-07 cm^3/s: 0.137 % of ion friction
every check passed
```
